# Differential conductance of a ballistic constriction at finite bias

**Setting.** A short constriction in a two-dimensional electron gas joins a source and a drain. Near its narrowest point the potential is separable: it confines electrons transversely as a harmonic oscillator of quantum $\Delta$, and its longitudinal part does not mix the transverse modes. The modes $n=1,2,3,\dots$ have edges

$$E_n=\left(n-\tfrac12\right)\Delta ,$$

measured from the potential energy at the centre of the constriction. Each mode is spin-degenerate. Unless a part says otherwise, a mode transmits every electron with $E>E_n$ and none with $E<E_n$, and there is no inelastic scattering inside.

The reservoirs are in equilibrium at chemical potentials

$$\mu_s=\mu+\tfrac12 eV,\qquad \mu_d=\mu-\tfrac12 eV,\qquad e>0,\ V>0 .$$

The gate sets $\mu$ relative to the edges. Except where part (e) varies them, $\mu$, the even split of the bias and all $E_n$ stay fixed as $V$ changes. The current $I$ is counted positive when electrons flow from source to drain, and $G_0=2e^2/h$.

For numbers, take a GaAs point contact with effective mass $0.067\,m_e$, $\Delta=3.0$ meV, $\mu=4.8$ meV and $V=1.5$ mV. The sheet density of the reservoirs is $3\times10^{11}$ cm$^{-2}$ and the temperature is 0.3 K.

## (a) The current

**Question.** Starting from occupied states and their velocities, express $I$ as an energy integral, and evaluate it at zero temperature.

**Answer.** In mode $n$ the energy is $E=E_n+\hbar^2k^2/2m$ and the velocity is $v=(1/\hbar)\,dE/dk$. An electron moving towards the drain came from the source, since nothing reflects it above the edge. States with $k>0$ are therefore filled with the source occupation $f_s$, and states with $k<0$ with the drain occupation $f_d$.

There are $2\,dk/2\pi$ states per unit length in $dk$, the 2 being for spin. The flow from the source carries

$$I_n^{\rightarrow}=2e\int_0^\infty\frac{dk}{2\pi}\,v\,f_s
=\frac{2e}{2\pi\hbar}\int_{E_n}^\infty f_s\,dE
=\frac{2e}{h}\int_{E_n}^\infty f_s\,dE ,$$

because $v\,dk=dE/\hbar$. The velocity has cancelled the one-dimensional density of states, so the mass drops out. The opposite flow has the same form with $f_d$, and subtraction gives

$$I=\frac{2e}{h}\sum_n\int_{E_n}^\infty (f_s-f_d)\,dE. \tag{1}$$

At zero temperature $f_s=1$ for $E<\mu_s$ and 0 above. Its integral from $E_n$ is $\mu_s-E_n$ if this is positive, and zero otherwise. With $(x)_+=\max(x,0)$,

$$I=\frac{2e}{h}\sum_n\left[(\mu_s-E_n)_+-(\mu_d-E_n)_+\right]. \tag{2}$$

There are three kinds of mode:

- If $E_n<\mu_d$, the bracket is $\mu_s-\mu_d=eV$.
- If $\mu_d<E_n<\mu_s$, it is $\mu_s-E_n$.
- If $E_n>\mu_s$, it is zero.

Equation (1) assumes that both reservoirs can supply electrons at all energies above the lowest edge. It suffices that their band bottoms lie below $E_1$. The reservoir Fermi energy is $\pi\hbar^2n_{2D}/m=10.72$ meV, where $n_{2D}$ is the sheet density. The source band therefore starts at $5.55-10.72=-5.17$ meV and the drain band at $4.05-10.72=-6.67$ meV. Both are below $E_1=1.5$ meV.

## (b) The plateaus

**Question.** Find $dI/dV$ at zero temperature. Show that it is a half-integer multiple of $G_0$ when one edge lies between $\mu_d$ and $\mu_s$. What happens when several edges do?

**Answer.** Away from $x=0$, the derivative of $(x)_+$ is 1 for positive $x$ and 0 for negative $x$. The chemical potentials move as

$$\frac{d\mu_s}{dV}=\frac e2,\qquad \frac{d\mu_d}{dV}=-\frac e2 .$$

Let $N_s$ and $N_d$ be the numbers of edges below $\mu_s$ and $\mu_d$. Differentiating (2),

$$\frac{dI}{dV}=\frac{2e}{h}\left[N_s\frac e2-N_d\left(-\frac e2\right)\right]
=G_0\,\frac{N_s+N_d}{2}. \tag{3}$$

If one edge is straddled, $N_s=N_d+1$ and

$$\frac{dI}{dV}=G_0\left(N_d+\tfrac12\right).$$

This value does not change with gate or bias until a chemical potential crosses an edge, so it is a plateau.

With $M$ straddled edges, $N_s=N_d+M$ and $dI/dV=G_0(N_d+M/2)$. An odd $M$ gives a half-integer and an even $M$ an integer.

The straddled mode does not transmit with probability one half. It transmits fully all electrons that enter above its edge. At zero temperature these all come from the source, since the drain is empty there. Lowering $\mu_d$ further removes no opposing flow from this mode, while raising $\mu_s$ adds forward flow. The source level rises by only half of each increment $e\,dV$, and this is the origin of the factor $1/2$.

## (c) The working point

**Question.** For the given numbers find $I$, $I/V$ and $dI/dV$ at zero temperature, and explain why the last two differ.

**Answer.** The first three edges are 1.5, 4.5 and 7.5 meV. The chemical potentials are $\mu_s=4.8+0.75=5.55$ meV and $\mu_d=4.8-0.75=4.05$ meV. Only $E_2$ lies between them, so $N_s=2$ and $N_d=1$.

The first mode contributes 1.5 meV to the sum in (2), and the second contributes $5.55-4.5=1.05$ meV. With $G_0=77.481$ µS,

$$I=77.481\ \mu\text{S}\times(1.50+1.05)\ \text{mV}=197.6\ \text{nA}.$$

Hence $I/V=(2.55/1.50)\,G_0=1.70\,G_0$, whereas

$$\frac{dI}{dV}=\frac{2+1}{2}\,G_0=1.5\,G_0=116.2\ \mu\text{S}.$$

For one straddled edge $E_m$, the ratio is in general

$$\frac IV=G_0\left[N_d+\frac{\mu_s-E_m}{eV}\right],$$

which equals $G_0(N_d+\tfrac12)$ only at $\mu=E_m$ and otherwise varies continuously with $\mu$ and $V$. The half-integer plateau thus belongs to the differential conductance.

The ratio $I/V$ is the average of $dI/dV$ over biases from zero to $V$. Here $dI/dV$ is $2G_0$ up to 0.6 mV, where $\mu_d$ reaches $E_2$, and $1.5G_0$ from there to 1.5 mV. The average is $(2\times0.6+1.5\times0.9)/1.5=1.70$, in agreement.

## (d) Extent of the plateaus

**Question.** At fixed bias, how wide are the plateaus in $\mu$? At fixed $\mu$, at which biases does $dI/dV$ step?

**Answer.** Edge $E_n$ is straddled when $\mu-eV/2<E_n<\mu+eV/2$, that is, when

$$E_n-\tfrac12eV<\mu<E_n+\tfrac12eV .$$

This interval has width $eV$. For $eV<\Delta$ the intervals of neighbouring edges do not overlap, so each is a half-integer plateau. The gaps between them have width $\Delta-eV$ and are integer plateaus. At 1.0 mV the widths are 1.0 and 2.0 meV; at 1.5 mV both are 1.5 meV.

Two limits follow. As $V\to0$ the half-integer plateaus shrink to nothing, and the linear-response staircase with steps of $G_0$ remains. At $eV=\Delta$ the integer plateaus between edges vanish, leaving $\tfrac12,\tfrac32,\tfrac52,\dots$ in units of $G_0$. For $\Delta<eV<2\Delta$ neighbouring intervals overlap over a width $eV-\Delta$; two edges are then straddled and integer values return.

At fixed $\mu$, $dI/dV$ can step only when $\mu_s$ or $\mu_d$ meets an edge:

$$eV=2|\mu-E_n| .$$

If $E_n>\mu$, the source level rises past it, $N_s$ grows by one and the conductance rises by $G_0/2$. If $E_n<\mu$, the drain level falls past it, $N_d$ drops by one and the conductance falls by $G_0/2$. When two edges lie equally far above and below $\mu$, both changes come at the same bias and cancel.

For $\mu=4.8$ meV the first three steps are at $2(4.8-4.5)=0.6$ mV, $2(7.5-4.8)=5.4$ mV and $2(4.8-1.5)=6.6$ mV. The sequence of $dI/dV$ is therefore 2, 1.5, 2, 1.5 in units of $G_0$. The numerical output shows these values at 0.4, 1.5, 5.9 and 7.2 mV. At 5.9 mV two edges are straddled, and at 7.2 mV three.

## (e) What fixes the one half

**Question.** How does the plateau with one straddled edge change if (i) the source takes a share $\beta$ of the bias, (ii) the edges move with bias, (iii) each edge splits symmetrically into two spin edges?

**Answer.** (i) Now $\mu_s=\mu+\beta eV$ and $\mu_d=\mu-(1-\beta)eV$. The derivatives are $\beta e$ and $-(1-\beta)e$, so (2) gives

$$\frac{dI}{dV}=G_0\left[\beta N_s+(1-\beta)N_d\right]=G_0(N_d+\beta),$$

where the last form uses $N_s=N_d+1$. A share of 0.55 gives $1.55\,G_0$ at the working point.

(ii) Return to the even split, but let $E_n$ depend on $V$. A mode with its edge below both levels still contributes $eV$, since $E_n$ cancels. The straddled mode contributes $\mu_s-E_m(V)$, so

$$\frac{dI}{dV}=G_0\left[N_d+\frac12-\frac{dE_m}{d(eV)}\right].$$

A shift $E_m\to E_m+s\,eV$ acts like an uneven split with $\beta=\tfrac12-s$: what counts is the motion of the source level relative to the edge.

An edge motion even in $V$ also matters. Suppose the edges fall by $\delta(V/V_0)^2$, with $\delta=0.05$ meV and $V_0=1.5$ mV. At $V=V_0$ the derivative $dE_m/d(eV)$ is $-2\delta/(eV_0)=-0.067$, and the conductance is $1.567\,G_0$. The plateau then also tilts with bias, because the magnitude of this derivative grows with $V$.

(iii) Each spin has a mode with conductance unit $G_0/2$. If both edges $E_m\pm S/2$ remain between $\mu_d$ and $\mu_s$, each contributes half its unit, and the total is still $G_0/2$. For a splitting independent of bias this requires

$$S<2\min(\mu_s-E_m,\;E_m-\mu_d)=2\times0.45=0.90\ \text{meV}.$$

At $S=1.0$ meV the lower spin edge is at 4.0 meV, below $\mu_d=4.05$ meV. That spin contributes its full unit $G_0/2$, while the other contributes $G_0/4$. With the first mode the total is $1.75\,G_0$. If all modes split equally, the value returns to $1.5\,G_0$ for $2.1<S<3.9$ meV: the upper spin edge of the second mode then lies above $\mu_s$ and the lower one below $\mu_d$, so one spin is fully open and the other closed. The height alone does not tell this case from a straddled spin-degenerate edge. At this bias the case is mainly illustrative: with the bulk GaAs $g$ factor, of magnitude 0.44, a Zeeman splitting of 2.1 meV would take about 80 T.

## (f) Temperature

**Question.** Find $dI/dV$ at temperature $T$ with sharp thresholds. How flat is a half-integer plateau at its centre?

**Answer.** Write $f(x)=1/(1+e^{x/k_BT})$, so that $f_s=f(E-\mu_s)$ and $f_d=f(E-\mu_d)$. Since each depends on the difference $E-\mu_{s,d}$,

$$\frac{\partial f_s}{\partial V}=-\frac e2\frac{\partial f_s}{\partial E},\qquad
\frac{\partial f_d}{\partial V}=+\frac e2\frac{\partial f_d}{\partial E}.$$

Put these into (1). Both occupations vanish at infinite energy, so $-\int_{E_n}^\infty(\partial f/\partial E)\,dE=f(E_n-\mu_{s,d})$. The source and drain terms then add:

$$\frac{dI}{dV}=G_0\sum_n\tfrac12\left[f(E_n-\mu_s)+f(E_n-\mu_d)\right]. \tag{4}$$

At the plateau centre $\mu=E_m$, and mode $m$ contributes $\tfrac12[f(-eV/2)+f(eV/2)]=\tfrac12$ at any temperature, because $f(-x)+f(x)=1$. The value at the centre is thus no measure of the plateau's quality; the slope is. Using

$$-f'(x)=\frac{1}{4k_BT}\,\text{sech}^2\frac{x}{2k_BT},$$

the two terms have equal slopes there, and mode $m$ gives

$$\left.\frac{d}{d\mu}\frac{dI}{dV}\right|_{\mu=E_m}=\frac{G_0}{4k_BT}\,\text{sech}^2\frac{eV}{4k_BT}. \tag{5}$$

For $eV\gg4k_BT$ this tends to $(G_0/k_BT)\,e^{-eV/2k_BT}$, so the plateau becomes exponentially flat.

At 0.3 K, $k_BT=0.026$ meV, and thermal smearing leaves $1.5000\,G_0$ at the working point. At 4.2 K, $k_BT=0.362$ meV. With the same gate and bias, the second mode's occupations are $f(-1.05\ \text{meV})=0.948$ and $f(0.45\ \text{meV})=0.224$, whose half-sum is 0.586. The other modes bring the total to $1.588\,G_0$.

The central slope (5) at 4.2 K is $0.274\,G_0$/meV, or $0.280\,G_0$/meV with the neighbouring modes included. The staircase as a whole climbs by $G_0$ per 3 meV, a mean slope of $0.333\,G_0$/meV. At this temperature the plateau is therefore only a faint flattening.

## (g) Smooth thresholds

**Question.** Let the longitudinal potential be $-\tfrac12m\omega_x^2x^2$. Find the transmission of each mode and its effect on the plateau for $\hbar\omega_x=1.0$ meV.

**Answer.** Measure $x$ in $\sqrt{\hbar/m\omega_x}$ and set $\varepsilon=(E-E_n)/\hbar\omega_x$. The wave equation is

$$\psi''+(x^2+2\varepsilon)\psi=0 .$$

Try $\psi=x^ae^{ix^2/2}$ at large $|x|$. To leading orders $\psi''=[-x^2+i(2a+1)]\psi$, so $i(2a+1)+2\varepsilon=0$ and $a=i\varepsilon-\tfrac12$. The transmitted wave at $x\to+\infty$ is $A\,x^{i\varepsilon-1/2}e^{ix^2/2}$. At $x\to-\infty$ the same exponential describes the reflected wave, $B\,|x|^{i\varepsilon-1/2}e^{ix^2/2}$, since its phase there grows towards the left.

Connect the two by a large semicircle $x=\rho e^{i\varphi}$ in the upper half-plane, with $\varphi$ running from 0 to $\pi$. The magnitude of $e^{ix^2/2}$ is $e^{-\rho^2\sin(2\varphi)/2}$. This term is alone and decaying in the first quadrant, and becomes the growing one in the second. There a decaying companion $e^{-ix^2/2}$, the incident wave, can appear without altering the coefficient of the growing term. That coefficient changes only through $x^a$:

$$B=A\,e^{i\pi(i\varepsilon-1/2)}=-iA\,e^{-\pi\varepsilon}.$$

Both waves carry flux in proportion to their squared amplitudes, so the reflection and transmission probabilities obey $R/T_n=e^{-2\pi\varepsilon}$. With $R+T_n=1$,

$$T_n(E)=\frac{1}{1+e^{-2\pi(E-E_n)/\hbar\omega_x}} .$$

Direct integration of the wave equation at five energies from $-0.45$ to 1.05 meV agrees with this formula to within 0.001.

At zero temperature the current is $(2e/h)\sum_n\int_{\mu_d}^{\mu_s}T_n\,dE$. Differentiating the two limits gives

$$\frac{dI}{dV}=G_0\sum_n\tfrac12\left[T_n(\mu_s)+T_n(\mu_d)\right].$$

At the working point $T_2(\mu_s)=0.999$ and $T_2(\mu_d)=0.056$. The second mode gives 0.527 and the total is $1.527\,G_0$, or $1.528\,G_0$ at 0.3 K. The excess is mainly tunnelling at the drain level, 0.45 meV below the edge. At the plateau centre the slope at 0.3 K is $0.058\,G_0$/meV, about one sixth of the mean staircase slope. The plateau remains visible but is not perfectly flat.

## (h) Comparison with a real device

**Question.** How does the example stand beside real GaAs point contacts, and which neglected effects matter most?

**Answer.** The chosen density and a mode spacing of a few meV are rough typical values for gate-defined GaAs contacts, which are studied at temperatures of a few kelvin and below. The transverse oscillator length, 19.5 nm, is also of a plausible size. Real devices need not divide the bias evenly or keep their edges fixed. The examples in (e) move the plateau from 1.50 to 1.55 and $1.57\,G_0$; these shifts follow from assumed inputs and are not predictions for a particular device.

The leads also add a series resistance $R_{ser}$. Suppose that they share it equally, so that the bias across the constriction still splits evenly about $\mu$; an unequal share would alter the split and with it the plateau height. The total voltage is $V+IR_{ser}$, so the measured differential conductance is

$$\left(\frac{1}{dI/dV}+R_{ser}\right)^{-1}.$$

For an assumed 300 Ω, with 1.5 mV still across the constriction itself, $1.5\,G_0$ becomes $1.5\,G_0/(1+0.0349)=1.449\,G_0$. This is 3.4% below the ideal value. Even after correction for it, the height alone does not give $\beta$, because the edge motion of (e) and the tunnelling of (g) shift it as well.

Electron interactions are absent here except as the assumed edge shifts and splittings of (e). They can change the lowest plateaus strongly, and this model does not predict by how much. Identifying a half-integer plateau in practice therefore rests on more than its height: under the conditions of (d) and for $eV<\Delta$, its width in $\mu$ should also grow as $eV$. Smooth thresholds limit this test to intermediate biases. For those of (g) at 0.3 K the width, taken as the distance between the steepest points of the two risers, equals $eV$ to within 0.01 meV from 1 to 2 mV. The flat part is narrower: $dI/dV$ stays within $0.05\,G_0$ of $1.5\,G_0$ over only 0.34, 0.79 and 1.29 meV at 1.0, 1.5 and 2.0 mV. At 0.3 mV the two risers of the plateau have merged and no plateau is left. As $eV$ approaches $\Delta$, each riser instead merges with that of the neighbouring half-integer plateau, and the width no longer follows the bias.

## Computed results

```
effective mass: 0.067 m_e
sheet density: 3.0e+11 cm^-2
reservoir Fermi energy: 10.72 meV
level spacing: 3.00 meV
transverse oscillator length: 19.5 nm
first three edges: 1.50 4.50 7.50 meV
diagonalized edges: 1.500 4.500 7.500 meV
mean chemical potential: 4.80 meV; bias: 1.50 mV
mu_s: 5.55 meV; mu_d: 4.05 meV
N_s: 2; N_d: 1
conductance unit 2e^2/h: 77.481 uS
current near zero temperature: 197.58 nA
I/V: 1.7000 (2e^2/h)
dI/dV: 1.5000 (2e^2/h) = 116.22 uS
Staircase in bias at 0.05 K, dI/dV in 2e^2/h:
  V 0.4 mV: N_s 2, N_d 2, dI/dV 2.0000
  V 1.5 mV: N_s 2, N_d 1, dI/dV 1.5000
  V 4.0 mV: N_s 2, N_d 1, dI/dV 1.5000
  V 5.9 mV: N_s 3, N_d 1, dI/dV 2.0000
  V 7.2 mV: N_s 3, N_d 0, dI/dV 1.5000
first two bias steps: 0.600 5.400 mV
V 1.0 mV: half-integer width 1.000 meV, integer width 2.000 meV
V 1.5 mV: half-integer width 1.500 meV, integer width 1.500 meV
Neglected effects, dI/dV in 2e^2/h at the working point:
  thermal energy kT at 0.3 K: 0.0259 meV
  thermal energy kT at 4.2 K: 0.3619 meV
  sharp edges at 0.3 K: 1.5000
  sharp edges at 4.2 K: 1.5877
  centre slope at 4.2 K: 0.2800 (2e^2/h)/meV
  own-mode part of that slope: 0.2744 (2e^2/h)/meV
  mean staircase slope: 0.3333 (2e^2/h)/meV
  saddle quantum: 1.00 meV
  saddle, zero temperature: 1.5273
  saddle at 0.3 K: 1.5282
  saddle centre slope at 0.3 K: 0.0578 (2e^2/h)/meV
  source share 0.55: 1.5500
  edges lowered 0.05 meV, quadratic in bias: 1.5667
  series resistance 300 ohm: 1.4495
  largest harmless spin splitting: 0.90 meV
  splitting 0.80 meV: 1.5000
  splitting 1.00 meV: 1.7500
source band bottom: -5.17 meV
drain band bottom: -6.67 meV
```
